# Polaron Energy Shift with Static Thomas-Fermi Screening of the Fröhlich Vertex: a program that tests the result

```python
"""
Result under test: for an electron at the bottom of a parabolic band, static
Thomas-Fermi screening of both Frohlich vertices multiplies the second-order
shift -alpha*hbar*omega by F(a) = (2 + a) / (2 (1 + a)^2).
  a      = k_s * r          k_s = screening wavevector
  r      = sqrt(hbar / (2 m omega)), the polaron length
  alpha  = Frohlich coupling constant
Scaled variables: x = q r (wavevector), energies in units of hbar*omega, so
the kinetic energy is x^2. Material inputs are rough typical values for GaN.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

e, hbar, eps0, kB = sc.e, sc.hbar, sc.epsilon_0, sc.k
MASS, PHONON_EV, EPS_INF, EPS_S, GAP_EV = 0.20, 0.092, 5.3, 9.5, 3.4
phonon_J = PHONON_EV * e
omega = phonon_J / hbar
lattice_gap = 1 / EPS_INF - 1 / EPS_S


def tangent_grid(count):
    """Gauss-Legendre rule for the half line, with x = tan(theta)."""
    node, weight = np.polynomial.legendre.leggauss(count)
    theta = (node + 1) * np.pi / 4
    return np.tan(theta), weight * np.pi / 4 / np.cos(theta) ** 2


X, W = tangent_grid(400)


def formula(a):
    return (2 + a) / (2 * (1 + a) ** 2)


def vertex_screen(x, a):
    return x**2 / (x**2 + a**2)


def factor_integral(a, power=2):
    return 2 / np.pi * np.sum(W * vertex_screen(X, a) ** power / (1 + X**2))


def polaron(mass):
    """Polaron length in m and coupling constant."""
    r = np.sqrt(hbar / (2 * mass * sc.m_e * omega))
    return r, e**2 * lattice_gap / (8 * np.pi * eps0 * r * phonon_J)


def scaled_density(mu, t):
    return np.sum(W * X**2 * expit((mu - X**2) / t)) / np.pi**2


def scaled_compressibility(mu, t):
    return np.sum(W * expit((mu - X**2) / t)) / (2 * np.pi**2)


def electron_gas(density_cm3, temperature, mass=MASS):
    """Scaled Fermi level, scaled temperature, a, and (plasma/phonon)^2."""
    r, _ = polaron(mass)
    n = density_cm3 * 1e6
    t = kB * temperature / phonon_J
    mu = brentq(lambda m: scaled_density(m, t) - n * r**3, -30 * t, 20)
    coulomb = e**2 / (eps0 * EPS_INF * r * phonon_J)
    a = np.sqrt(coulomb * scaled_compressibility(mu, t))
    plasma_sq = n * e**2 / (mass * sc.m_e * eps0 * EPS_INF * omega**2)
    return mu, t, a, plasma_sq


def lindhard_ratio(x, mu, t):
    """Static Lindhard response divided by its long-wave limit."""
    top = np.sqrt(max(mu, 0) + 40 * t)
    step = top / 3000
    k = (np.arange(3000) + 0.5) * step
    f = expit((mu - k**2) / t)
    q = np.atleast_1d(x)[:, None]
    log = np.log(np.abs((2 * k + q) / (2 * k - q)))
    return np.sum(k * f * log, axis=1) / q[:, 0] / np.sum(f)


def factor_lindhard(a, mu, t):
    screen = 1 / (1 + a**2 * lindhard_ratio(X, mu, t) / X**2)
    return 2 / np.pi * np.sum(W * screen**2 / (1 + X**2))


TO_SQ = EPS_INF / EPS_S          # (transverse / longitudinal frequency)^2
STRENGTH = 1 - TO_SQ


def factor_softened(a):
    """Static screening of the vertex and of the phonon frequency."""
    w = np.sqrt(TO_SQ + STRENGTH * vertex_screen(X, a))
    return 2 / np.pi * np.sum(W * vertex_screen(X, a) ** 2 / (w * (w + X**2)))


def factor_dynamic(a, plasma_sq):
    """Coupled plasmon-phonon modes, minus the plasmon without a lattice."""
    bare_plasmon_sq = plasma_sq * (1 + X**2 / a**2)
    matrix = np.empty((X.size, 2, 2))
    matrix[:, 0, 0] = bare_plasmon_sq
    matrix[:, 1, 1] = 1
    matrix[:, 0, 1] = matrix[:, 1, 0] = np.sqrt(plasma_sq * STRENGTH)
    w_sq, modes = np.linalg.eigh(matrix)
    w = np.sqrt(w_sq)
    charge = np.array([np.sqrt(plasma_sq), np.sqrt(STRENGTH)])
    weight = np.einsum("i,nij->nj", charge, modes) ** 2
    total = np.sum(weight / (w * (w + X[:, None] ** 2)), axis=1)
    w0 = np.sqrt(bare_plasmon_sq)
    alone = plasma_sq / (w0 * (w0 + X**2))
    return 2 / np.pi * np.sum(W * (total - alone)) / STRENGTH


def absorption_part(a, occupation):
    """Principal value of the terms with denominator x^2 - 1."""
    def top(x):
        return vertex_screen(x, a) ** 2 * occupation(x) / (x + 1)
    near = quad(top, 0, 2, weight="cauchy", wvar=1.0)[0]
    far = quad(lambda x: top(x) / (x - 1), 2, np.inf)[0]
    return 2 / np.pi * (near + far)


def factor_occupied(a, mu, t):
    """Static vertex with thermal phonons and occupied electron states."""
    phonons = 1 / np.expm1(1 / t)
    f = expit((mu - X**2) / t)
    emission = 2 / np.pi * np.sum(
        W * vertex_screen(X, a) ** 2 * (1 + phonons - f) / (1 + X**2))
    return emission + absorption_part(
        a, lambda x: phonons + expit((mu - x * x) / t))


def fourth_order(a):
    """Coefficient of alpha^2 in the energy, in units of hbar*omega."""
    s = W * vertex_screen(X, a) ** 2 * 2 / np.pi
    d = 1 + X**2
    x, y = X[:, None], X[None, :]
    angular = np.log1p(4 * x * y / (2 + (x - y) ** 2)) / (4 * x * y)
    pair = angular * (1 / d[:, None] ** 2 + 1 / (d[:, None] * d[None, :]))
    return np.sum(s / d) * np.sum(s / d**2) - s @ pair @ s


def lowest_level(a, coupling):
    """Lowest eigenvalue of the electron with at most one phonon."""
    x, w = tangent_grid(60)
    h = np.diag(np.concatenate(([0.0], 1 + x**2)))
    h[0, 1:] = h[1:, 0] = np.sqrt(coupling * 2 / np.pi * w) * vertex_screen(x, a)
    return np.linalg.eigvalsh(h)[0]


r, alpha = polaron(MASS)


def vertex_sq_volume(q):
    """|V_q|^2 times the crystal volume, in J^2 m^3."""
    return e**2 * phonon_J * lattice_gap / (2 * eps0 * q**2)


# Vertex normalization: lattice-mediated energy of two fixed charges.
distance, smear = 20e-9, 0.5e-9


def pair_integrand(q_nm):
    q = q_nm * 1e9
    wave = np.sin(q * distance) / (q * distance) * np.exp(-(smear * q) ** 2)
    return -2 * q**2 / (2 * np.pi**2) * vertex_sq_volume(q) / phonon_J * wave * 1e9 / e


pair_eV = quad(pair_integrand, 0, 12, limit=1000)[0]
pair_expected = -e * lattice_gap / (4 * np.pi * eps0 * distance)
assert abs(pair_eV / pair_expected - 1) < 1e-5

# Main formula against quadrature, and against diagonalization.
for a_test in (0.05, 0.3, 1.0, 3.0, 20.0):
    assert abs(factor_integral(a_test) / formula(a_test) - 1) < 1e-8
    assert abs(factor_integral(a_test, 1) * (1 + a_test) - 1) < 1e-8
diag_ratio = lowest_level(1.0, 1e-4) / lowest_level(0.0, 1e-4)
assert abs(diag_ratio / formula(1.0) - 1) < 5e-4   # next order in coupling
assert abs(lowest_level(0.0, 1e-4) / -1e-4 - 1) < 5e-4
assert abs((1 - factor_integral(0.01)) / 0.01 - 1.5) < 0.03
assert abs(factor_integral(200.0) * 400 - 1) < 0.01
a_half = brentq(lambda a: factor_integral(a) - 0.5, 0.1, 2)
assert abs(a_half**2 + a_half - 1) < 1e-7

# Screening wavevector: finite difference and degenerate limit.
mu, t, a, plasma_sq = electron_gas(1e19, 300)
slope = (scaled_density(mu + 1e-3, t) - scaled_density(mu - 1e-3, t)) / 2e-3
assert abs(slope / scaled_compressibility(mu, t) - 1) < 1e-5
fermi_zero = (3 * np.pi**2 * 1e25) ** (2 / 3) * r**2
mu_cold, t_cold, a_cold, _ = electron_gas(1e19, 30)
a_degenerate = np.sqrt(e**2 / (eps0 * EPS_INF * r * phonon_J)
                       * 1.5 * 1e25 * r**3 / fermi_zero)
assert abs(a_cold / a_degenerate - 1) < 0.01
assert abs(lindhard_ratio(0.05, mu, t)[0] - 1) < 0.01


# Full SI momentum integral for the example.
def shift_integrand(q_nm, screening):
    q = q_nm * 1e9
    energy = phonon_J + hbar**2 * q**2 / (2 * MASS * sc.m_e)
    screen = 1 / (1 + screening**2 / q**2)
    return -q**2 / (2 * np.pi**2) * vertex_sq_volume(q) * screen**2 / energy * 1e9 / e


k_s = a / r
bare_eV = quad(shift_integrand, 0, np.inf, args=(0.0,))[0]
screened_eV = quad(shift_integrand, 0, np.inf, args=(k_s,))[0]
assert abs(bare_eV / (-alpha * PHONON_EV) - 1) < 1e-6
assert abs(screened_eV / (-alpha * PHONON_EV * formula(a)) - 1) < 1e-6

# Checks of the models that size the neglected effects.
assert abs(factor_dynamic(1.0, 300.0**2) / factor_softened(1.0) - 1) < 2e-3
absorb_closed = a * (3 + a**2) / (2 * (1 + a**2) ** 2)
assert abs(absorption_part(a, lambda x: 1.0) - absorb_closed) < 1e-6
fourth_closed = 1.5 * np.log(2) + np.sqrt(0.5) - 2 * np.log(1 + np.sqrt(2))
assert abs(fourth_order(0.0) - fourth_closed) < 1e-4

loss = W * (1 - vertex_screen(X, a) ** 2) / (1 + X**2)
long_wave_share = np.sum(loss[X < 1]) / np.sum(loss)
coulomb_eV = e / (4 * np.pi * eps0 * EPS_INF * r)
f_example = expit((mu - X**2) / t)
exchange_eV = -coulomb_eV * 2 / np.pi * np.sum(W * vertex_screen(X, a) * f_example)
hole_eV = -coulomb_eV / np.pi * np.sum(W * a**2 / (X**2 + a**2))
heavy_r, heavy_alpha = polaron(1.1 * MASS)
heavy_a = electron_gas(1e19, 300, 1.1 * MASS)[2]
heavy_eV = -heavy_alpha * PHONON_EV * factor_integral(heavy_a)
fourth_eV = fourth_order(a) * alpha**2 * PHONON_EV

print("INPUTS (rough typical GaN values)")
print(f"band mass / electron mass          {MASS:.2f}")
print(f"phonon energy                      {PHONON_EV*1e3:.1f} meV")
print(f"eps_inf, eps_s                     {EPS_INF:.1f}, {EPS_S:.1f}")
print(f"band gap                           {GAP_EV:.1f} eV")
print("EXAMPLE: 1e19 cm^-3, 300 K")
print(f"polaron length r                   {r*1e9:.4f} nm")
print(f"coupling constant alpha            {alpha:.4f}")
print(f"Fermi level above band edge        {mu*PHONON_EV*1e3:.2f} meV")
print(f"screening wavevector k_s           {k_s*1e-9:.4f} nm^-1")
print(f"screening length 1/k_s             {1e9/k_s:.4f} nm")
print(f"a = k_s r                          {a:.4f}")
print(f"factor, formula                    {formula(a):.5f}")
print(f"factor, quadrature                 {factor_integral(a):.5f}")
print(f"factor, one vertex screened        {factor_integral(a, 1):.5f}")
print(f"unscreened shift                   {bare_eV*1e3:.3f} meV")
print(f"screened shift                     {screened_eV*1e3:.3f} meV")
print(f"screened shift                     {screened_eV*e*1e21:.4f} e-21 J")
print(f"share of loss from q r < 1         {long_wave_share:.3f}")
print("GENERAL CHECKS")
print(f"a at which factor = 1/2            {a_half:.5f}")
print(f"a = 1: formula, diagonalization    {formula(1.0):.5f}, {diag_ratio:.5f}")
print(f"pair energy at 20 nm: sum, Coulomb {pair_eV*1e3:.4f}, {pair_expected*1e3:.4f} meV")
print("NEGLECTED EFFECTS, same example")
print(f"plasma energy                      {np.sqrt(plasma_sq)*PHONON_EV*1e3:.1f} meV")
print(f"thermal phonon number              {1/np.expm1(1/t):.4f}")
print(f"occupation of band-edge state      {expit(mu/t):.3f}")
print(f"fourth-order shift, screened       {fourth_eV*1e3:.4f} meV")
print(f"screened shift, mass 10% larger    {heavy_eV*1e3:.3f} meV")
print(f"phonon energy / band gap           {PHONON_EV/GAP_EV:.4f}")
print(f"screened exchange at band edge     {exchange_eV*1e3:.1f} meV")
print(f"Coulomb-hole shift                 {hole_eV*1e3:.1f} meV")
print("FACTORS multiplying -alpha*hbar*omega")
print("TF = formula; Lind = static Lindhard; soft = TF + softened phonon")
print("dyn = plasmon-phonon modes; occ = TF + occupied states + thermal phonons")
print("n(cm^-3) T(K) plasma(meV)  a      TF     Lind   soft   dyn    occ")
for density, temperature in ((1e17, 300), (1e18, 300), (1e19, 300), (1e19, 450)):
    m_, t_, a_, p_ = electron_gas(density, temperature)
    row = (a_, formula(a_), factor_lindhard(a_, m_, t_), factor_softened(a_),
           factor_dynamic(a_, p_), factor_occupied(a_, m_, t_))
    print(f"{density:.0e}  {temperature}  {np.sqrt(p_)*PHONON_EV*1e3:8.1f}    "
          + " ".join(f"{value:6.3f}" for value in row))
print("success")
```

Running it gives:

```
INPUTS (rough typical GaN values)
band mass / electron mass          0.20
phonon energy                      92.0 meV
eps_inf, eps_s                     5.3, 9.5
band gap                           3.4 eV
EXAMPLE: 1e19 cm^-3, 300 K
polaron length r                   1.4390 nm
coupling constant alpha            0.4537
Fermi level above band edge        77.11 meV
screening wavevector k_s           0.7400 nm^-1
screening length 1/k_s             1.3514 nm
a = k_s r                          1.0648
factor, formula                    0.35943
factor, quadrature                 0.35943
factor, one vertex screened        0.48431
unscreened shift                   -41.737 meV
screened shift                     -15.002 meV
screened shift                     -2.4035 e-21 J
share of loss from q r < 1         0.743
GENERAL CHECKS
a at which factor = 1/2            0.61803
a = 1: formula, diagonalization    0.37500, 0.37502
pair energy at 20 nm: sum, Coulomb -6.0058, -6.0058 meV
NEGLECTED EFFECTS, same example
plasma energy                      114.1 meV
thermal phonon number              0.0293
occupation of band-edge state      0.952
fourth-order shift, screened       -0.0585 meV
screened shift, mass 10% larger    -15.848 meV
phonon energy / band gap           0.0271
screened exchange at band edge     -20.0 meV
Coulomb-hole shift                 -100.5 meV
FACTORS multiplying -alpha*hbar*omega
TF = formula; Lind = static Lindhard; soft = TF + softened phonon
dyn = plasmon-phonon modes; occ = TF + occupied states + thermal phonons
n(cm^-3) T(K) plasma(meV)  a      TF     Lind   soft   dyn    occ
1e+17  300      11.4     0.164  0.799  0.810  0.817  0.840  0.815
1e+18  300      36.1     0.486  0.563  0.609  0.589  0.642  0.554
1e+19  300     114.1     1.065  0.359  0.410  0.382  0.420  0.317
1e+19  450     114.1     1.005  0.374  0.421  0.396  0.432  0.410
success
```
